# Intrinsic Hall Conductivity of a Rashba Gas with Perpendicular Exchange Field: verification in Python

```python
"""Intrinsic anomalous Hall conductivity of a Rashba gas with exchange field.

H = c k^2/2 + al (ky sx - kx sy) - M sz,   c = hbar^2/m,  al = Rashba constant,
M = exchange energy > 0, lam = sqrt(al^2 k^2 + M^2), A = al^2/c.
Claim: curvature of lower/upper band = -/+ al^2 M/(2 lam^3), and sigma_xy(E_F)
in units of e^2/2h is the function hall() below. Its maximum is a cusp at the
upper edge E_F = M of the exchange gap, with height 2A/(2A+M) < 1.
Convention: charge -e, j_x = sigma_xy E_y. Lengths in nm, energies in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid
from scipy.optimize import brentq
from scipy.special import expit

I2 = np.eye(2, dtype=complex)
SX = np.array([[0, 1], [1, 0]], dtype=complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0, -1.0]).astype(complex)


def pauli(a0, ax, ay, az):
    """Stack of 2x2 matrices a0 + ax sx + ay sy + az sz."""
    return sum(np.asarray(a)[..., None, None] * s
               for a, s in ((a0, I2), (ax, SX), (ay, SY), (az, SZ)))


def diagonalize(kx, ky, c, al, M, w=0.0):
    """Band energies and Berry curvatures from Kubo matrix elements.
    w is the strength of an optional threefold warping term in sz."""
    H = pauli(c * (kx**2 + ky**2) / 2, al * ky, -al * kx,
              -M + w * (kx**3 - 3 * kx * ky**2))
    Vx = pauli(c * kx, 0.0, -al, 3 * w * (kx**2 - ky**2))
    Vy = pauli(c * ky, al, 0.0, -6 * w * kx * ky)
    en, u = np.linalg.eigh(H)
    ud = u.conj().swapaxes(-1, -2)
    vx, vy = ud @ Vx @ u, ud @ Vy @ u
    low = -2 * np.imag(vx[..., 0, 1] * vy[..., 1, 0]) / (en[..., 1] - en[..., 0])**2
    return en, np.stack([low, -low], axis=-1), u


def hall(E, A, M):
    """Closed formula for sigma_xy in units of e^2/2h at zero temperature."""
    bottom = -(A * A + M * M) / (2 * A) if A > M else -M
    if E <= bottom:
        return 0.0
    S = np.sqrt(A * A + M * M + 2 * A * E)
    if E > M:
        return 2 * A * M / (M * M + 2 * A * E)
    if E < -M:
        return 2 * M * S / (A * A - S * S)
    return 1 - M / (A + S)


def density(E, al, A, M):
    """Closed formula for the electron density (per nm^2), E above the bottom."""
    S = np.sqrt(A * A + M * M + 2 * A * E)
    area = (A + S)**2 - M * M
    if E < -M:
        area -= (A - S)**2 - M * M
    if E > M:
        area += (S - A)**2 - M * M
    return area / (4 * np.pi * al**2)


def radial_grid(c, al, M, kmax, n):
    dk = kmax / n
    k = (np.arange(n) + 0.5) * dk
    en, om, _ = diagonalize(k, np.zeros(n), c, al, M)
    return k, dk, en, om


def hall_sum(grid, occ):
    k, dk, en, om = grid
    return -2 * dk * np.sum(k[:, None] * om * occ)


# --- curvature: eigenvector plaquette and Kubo elements against the formula
c0, al0, M0 = 1.0, 1.0, 0.5
kx0, ky0, h = 0.4, 0.3, 1e-3
lam0 = np.sqrt(al0**2 * (kx0**2 + ky0**2) + M0**2)
cx = kx0 + h / 2 * np.array([-1, 1, 1, -1])
cy = ky0 + h / 2 * np.array([-1, -1, 1, 1])
corner = diagonalize(cx, cy, c0, al0, M0)[2]
kubo = diagonalize(np.array([kx0]), np.array([ky0]), c0, al0, M0)[1][0]
for band, sign in ((0, -1), (1, 1)):
    loop = np.prod([np.vdot(corner[j][:, band], corner[(j + 1) % 4][:, band])
                    for j in range(4)])
    formula = sign * al0**2 * M0 / (2 * lam0**3)
    assert abs(-np.angle(loop) / h**2 - formula) < 1e-4
    assert abs(kubo[band] - formula) < 1e-10

# --- anomalous velocity: Schroedinger evolution with ky driven slowly (hbar = 1)
rate, T = 1e-3, 200.0


def ky_of(t):
    return ky0 + rate * (t / 2 - T * np.sin(np.pi * t / T) / (2 * np.pi)) - rate * T / 2


def schroedinger(t, u):
    return -1j * ((al0 * ky_of(t) * SX - al0 * kx0 * SY - M0 * SZ) @ u)


start = diagonalize(np.array([kx0]), np.array([ky_of(0.0)]), c0, al0, M0)[2][0][:, 0]
run = solve_ivp(schroedinger, (0, T), start, method="DOP853", rtol=1e-10, atol=1e-12)
u_end = run.y[:, -1]
v_extra = np.vdot(u_end, -al0 * SY @ u_end).real + al0**2 * kx0 / lam0
v_theory = -rate * kubo[0]
assert abs(v_extra / v_theory - 1) < 0.01      # corrections are of order rate

# --- all Fermi levels: k-space sums against closed formula, and peak position
worst = 0.0
for c, al, M in ((1.0, 1.0, 0.1), (1.0, 1.0, 0.5), (1.0, 0.5, 0.5)):
    A = al**2 / c
    grid = radial_grid(c, al, M, 6.0, 200000)
    levels = M + 0.02 * np.arange(-70, 90)
    summed = np.array([hall_sum(grid, grid[2] <= E) for E in levels])
    closed = np.array([hall(E, A, M) for E in levels])
    worst = max(worst, np.max(abs(summed - closed)))
    assert levels[np.argmax(summed)] == M
    assert abs(summed.max() - 2 * A / (2 * A + M)) < 5e-4
assert worst < 5e-4                             # finite k step at the Fermi circles

# --- worked example
mass, al, M = 0.3, 0.2, 0.020
c = const.hbar**2 / (mass * const.m_e) / const.e * 1e18
A = al**2 / c
unit_uS = const.e**2 / (2 * const.h) * 1e6
bottom = -(A**2 + M**2) / (2 * A)
grid = radial_grid(c, al, M, 6.0, 200000)
print(f"mass {mass:.1f} m_e, Rashba constant {al:.1f} eV nm, M {M*1e3:.0f} meV")
print(f"A = m al^2/hbar^2: {A*1e3:.2f} meV;  ratio M/A: {M/A:.4f}")
print(f"band bottom: {bottom*1e3:.2f} meV at k = {np.sqrt(A*A-M*M)/al:.4f} 1/nm")
print(f"lower-band curvature at k=0: {-al**2/(2*M**2):.2f} nm^2")
print(f"unit e^2/2h: {unit_uS:.4f} uS")
print(f"time evolution / theory, anomalous velocity: {v_extra/v_theory:.5f}")
print(f"largest |k-sum - formula| over test levels: {worst:.1e} e^2/2h")
for E in (-0.070, -0.040, -M, 0.0, M, 0.040, 0.100, 0.200):
    occ = grid[2] <= E
    n_sum = np.sum(grid[0][:, None] * occ) * grid[1] / (2 * np.pi)
    assert abs(hall_sum(grid, occ) - hall(E, A, M)) < 1e-3
    assert abs(n_sum / density(E, al, A, M) - 1) < 1e-3
    print(f"E_F {E*1e3:6.1f} meV: density {density(E, al, A, M)*10:.3f} 1e13/cm2,"
          f" sigma_xy {hall(E, A, M):.4f} e^2/2h")
peak = hall(M, A, M)
kF = np.sqrt((2 * A + M)**2 - M**2) / al
print(f"peak at E_F = M: {peak:.4f} e^2/2h = {peak*unit_uS:.3f} uS")
print(f"Fermi radius at the peak: {kF:.4f} 1/nm")
print(f"rise across the gap: {peak-hall(-M, A, M):.5f} e^2/2h")
assert abs(peak - hall(-M, A, M) - 2 * M**2 / (4 * A**2 - M**2)) < 1e-12
for Mi in (0.005, 0.010, 0.040, 0.080):
    g = radial_grid(c, al, Mi, 4.0, 100000)
    top = hall_sum(g, g[2] <= Mi)
    assert abs(top - 2 * A / (2 * A + Mi)) < 5e-4
    print(f"M {Mi*1e3:4.0f} meV: peak {top:.4f} e^2/2h, deficit {1-top:.4f},"
          f" M/2A {Mi/(2*A):.4f}")

# --- neglected effect: temperature, at fixed chemical potential mu = M
x = np.linspace(-35, 35, 14001)
for temp in (20.0, 300.0):
    kT = const.k * temp / const.e
    direct = hall_sum(grid, expit((M - grid[2]) / kT))
    curve = np.array([hall(M + kT * xi, A, M) for xi in x])
    smeared = trapezoid(curve / (4 * np.cosh(x / 2)**2), x)
    assert abs(direct - smeared) < 5e-4
    print(f"T {temp:.0f} K (kT {kT*1e3:.2f} meV), mu = M: {direct:.4f} e^2/2h")


# --- neglected effect: weak short-range disorder in the ladder approximation
def fermi_surface_term(E, level_width):
    """Fermi-surface part of sigma_xy (e^2/2h): clean, and with disorder
    self-energy plus ladder vertex. level_width sets the disorder strength."""
    gamma = 2 * c * level_width
    S = np.sqrt(A * A + M * M + 2 * A * E)
    circles = [(-1, S + A)] + ([(1, S - A)] if E > M else [])
    dos = [lam * A / (2 * np.pi * al**2 * S) for _, lam in circles]
    G0 = np.pi * gamma * sum(dos) / 2
    Gz = np.pi * gamma * sum(-s * M / lam * d for (s, lam), d in zip(circles, dos)) / 2
    top, width = 1e3 * A, G0 * A / S
    edges = {M, top}
    for _, lam in circles:
        steps = width * 2.0**np.arange(0, 45)
        for e in np.concatenate([[lam], lam - steps, lam + steps]):
            if M < e < top:
                edges.add(float(e))
    edges = np.array(sorted(edges))
    node, wt = np.polynomial.legendre.leggauss(16)
    half = np.diff(edges)[:, None] / 2
    lam = (edges[:-1, None] + half + half * node).ravel()
    k = np.sqrt(lam**2 - M**2) / al
    weight = (half * wt).ravel() * lam / (2 * np.pi * al**2) / 5

    def integrals(gz):
        B, J, K, L = 0, np.zeros(2, complex), np.zeros((2, 2), complex), np.zeros(2, complex)
        for phi in 2 * np.pi * np.arange(5) / 5:   # exact for harmonics up to 4
            kx, ky = k * np.cos(phi), k * np.sin(phi)
            e, hz = E + 1j * G0 - c * k**2 / 2, -M - 1j * gz
            G = pauli(e, al * ky, -al * kx, hz) / (e**2 - al**2 * k**2 - hz**2)[:, None, None]
            Gd = G.conj().swapaxes(1, 2)
            Vx, Vy = pauli(c * kx, 0.0, -al, 0.0), pauli(c * ky, al, 0.0, 0.0)

            def trace(a, b):
                return np.sum(weight * np.trace(a @ b, axis1=1, axis2=2))
            GVG = G @ Vy @ Gd
            B += trace(Vx, GVG)
            for j, sj in enumerate((SX, SY)):
                J[j] += gamma / 2 * trace(sj, GVG)
                GsG = G @ sj @ Gd
                L[j] += trace(Vx, GsG)
                for i, si in enumerate((SX, SY)):
                    K[i, j] += gamma / 2 * trace(si, GsG)
        return B, J, K, L

    clean = 2 * integrals(0.0)[0].real
    B, J, K, L = integrals(Gz)
    dressed = 2 * (B + L @ np.linalg.solve(np.eye(2) - K, J)).real
    return clean, dressed


for E in (0.0, 0.015, 0.100):
    clean, dressed = fermi_surface_term(E, 1e-5 * M)
    clean2, dressed2 = fermi_surface_term(E, 1e-4 * M)
    shift = dressed - clean
    assert abs(shift - (dressed2 - clean2)) < 3e-3   # independent of weak disorder
    S = np.sqrt(A * A + M * M + 2 * A * E)
    if E > M:
        assert abs(clean - hall(E, A, M)) < 2e-3
        assert abs(dressed) < 2e-3
    else:
        assert abs(clean - M * A / (S * (S + A))) < 2e-3
    print(f"ladder disorder, E_F {E*1e3:.0f} meV: shift {shift:+.4f},"
          f" total {hall(E, A, M)+shift:.4f} e^2/2h")

# --- neglected effect: level broadening for a chosen mobility
mobility = 500.0
tau = mobility * 1e-4 * mass * const.m_e / const.e
broad = const.hbar / (2 * tau) / const.e
print(f"mobility {mobility:.0f} cm2/Vs: hbar/2tau {broad*1e3:.2f} meV,"
      f" ratio to M {broad/M:.3f}")

# --- neglected effect: threefold warping with energy M at the Fermi circle
w = M / kF**3
angles = 2 * np.pi * np.arange(48) / 48
node, wt = np.polynomial.legendre.leggauss(80)
area_sum, line_sum = 0.0, 0.0
for phi in angles:
    c3 = np.cos(3 * phi)

    def lower(k):
        return c * k**2 / 2 - np.sqrt(al**2 * k**2 + (-M + w * k**3 * c3)**2) - M
    kf = brentq(lower, kF / 2, 2 * kF)
    k = kf * (node + 1) / 2
    om = diagonalize(k * np.cos(phi), k * np.sin(phi), c, al, M, w)[1][:, 0]
    area_sum += -2 * np.sum(wt * kf / 2 * k * om) / len(angles)
    hz = -M + w * kf**3 * c3
    line_sum += (1 + hz / np.sqrt(al**2 * kf**2 + hz**2)) / len(angles)
assert abs(area_sum - line_sum) < 1e-6
print(f"warping {w*1e3:.3f} meV nm^3, E_F = M: {area_sum:.4f} e^2/2h,"
      f" change {area_sum-peak:+.5f}")

# --- neglected effect: field scale of non-adiabatic band mixing at k = 0
print(f"field scale M^2/(e al): {M**2/al*10:.4f} MV/cm")
print("tests ok")
```

Printed output:

```
mass 0.3 m_e, Rashba constant 0.2 eV nm, M 20 meV
A = m al^2/hbar^2: 157.48 meV;  ratio M/A: 0.1270
band bottom: -80.01 meV at k = 0.7810 1/nm
lower-band curvature at k=0: -50.00 nm^2
unit e^2/2h: 19.3702 uS
time evolution / theory, anomalous velocity: 1.00080
largest |k-sum - formula| over test levels: 4.7e-05 e^2/2h
E_F  -70.0 meV: density 0.704 1e13/cm2, sigma_xy 0.1038 e^2/2h
E_F  -40.0 meV: density 1.407 1e13/cm2, sigma_xy 0.3681 e^2/2h
E_F  -20.0 meV: density 1.723 1e13/cm2, sigma_xy 0.9322 e^2/2h
E_F    0.0 meV: density 1.981 1e13/cm2, sigma_xy 0.9368 e^2/2h
E_F   20.0 meV: density 2.224 1e13/cm2, sigma_xy 0.9403 e^2/2h
E_F   40.0 meV: density 2.475 1e13/cm2, sigma_xy 0.4846 e^2/2h
E_F  100.0 meV: density 3.227 1e13/cm2, sigma_xy 0.1975 e^2/2h
E_F  200.0 meV: density 4.480 1e13/cm2, sigma_xy 0.0994 e^2/2h
peak at E_F = M: 0.9403 e^2/2h = 18.214 uS
Fermi radius at the peak: 1.6718 1/nm
rise across the gap: 0.00810 e^2/2h
M    5 meV: peak 0.9844 e^2/2h, deficit 0.0156, M/2A 0.0159
M   10 meV: peak 0.9692 e^2/2h, deficit 0.0308, M/2A 0.0317
M   40 meV: peak 0.8873 e^2/2h, deficit 0.1127, M/2A 0.1270
M   80 meV: peak 0.7974 e^2/2h, deficit 0.2026, M/2A 0.2540
T 20 K (kT 1.72 meV), mu = M: 0.8954 e^2/2h
T 300 K (kT 25.85 meV), mu = M: 0.5927 e^2/2h
ladder disorder, E_F 0 meV: shift -0.0637, total 0.8730 e^2/2h
ladder disorder, E_F 15 meV: shift -0.0449, total 0.8946 e^2/2h
ladder disorder, E_F 100 meV: shift -0.1975, total 0.0000 e^2/2h
mobility 500 cm2/Vs: hbar/2tau 3.86 meV, ratio to M 0.193
warping 4.280 meV nm^3, E_F = M: 0.9403 e^2/2h, change +0.00002
field scale M^2/(e al): 0.0200 MV/cm
tests ok
```
